# Vibrational Cooling, Plasma Density and the Limits of Fixed Electron Temperature: a program that tests the result

```python
"""Vibrational cooling in a global (volume-averaged) model of a molecular plasma.

Result under test: with Maxwellian electrons at a spatially uniform
temperature and charge lost only at the walls, particle balance
    N*K_iz(Te) = nu_w(Te)
fixes the electron temperature Te without reference to power or vibration,
while power balance n = P/(e*V*L) fixes the mean electron density n.
A vibrational channel therefore divides n by 1 + L_vib/L_other.
N: gas density, K: rate coefficient, nu_w: wall loss rate per electron,
P: absorbed power, V: volume, L: energy loss rate per electron (eV/s).
Energies and Te are in eV, all else in SI unless a name says otherwise.
Cross sections and transport data are rough round values, nitrogen regime.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gamma, jn_zeros

qe, me, kB = const.e, const.m_e, const.k
ion_mass = 28.0 * const.atomic_mass
mass_ratio = me / ion_mass
loschmidt = const.physical_constants[
    "Loschmidt constant (273.15 K, 101.325 kPa)"][0]

# ---------------------------------------------------------------- inputs
radius, length = 0.15, 0.15
pressure_mtorr, gas_temp, power = 100.0, 300.0, 20.0
U_iz, slope_iz = 15.6, 0.06e-20        # ionization: slope*(E-U), m2/eV
U_ex, sigma_ex = 8.0, 0.5e-20          # electronic excitation: step
quantum = 0.30                         # one vibrational quantum
E_vib, sigma_vib = 2 * quantum, 5e-20  # mean loss: two quanta
vib_low, vib_high = 1.7, 3.3           # resonance band
sigma_m = 10e-20                       # momentum transfer, constant
mobility_std = 2.0e-4                  # ion mobility at Loschmidt density
diff_std = 0.2e-4                      # molecular diffusion at 1 atm, 300 K
heat_cond = 0.026                      # gas heat conductivity, W/(m K)

volume = np.pi * radius**2 * length
area = 2 * np.pi * radius * (radius + length)
bessel_zero = jn_zeros(0, 1)[0]
inv_Lambda2 = (np.pi / length)**2 + (bessel_zero / radius)**2


def gas_density(p_mtorr, temp):
    return p_mtorr * 1e-3 * const.torr / (kB * temp)


def mean_speed(T):
    return np.sqrt(8 * qe * T / (np.pi * me))


def k_iz(T):
    return mean_speed(T) * slope_iz * (U_iz + 2 * T) * np.exp(-U_iz / T)


def k_ex(T):
    return mean_speed(T) * sigma_ex * (1 + U_ex / T) * np.exp(-U_ex / T)


def k_vib(T):
    a, b = vib_low / T, vib_high / T
    return mean_speed(T) * sigma_vib * (
        (1 + a) * np.exp(-a) - (1 + b) * np.exp(-b))


def elastic_loss(T):
    return 4 * mass_ratio * T * mean_speed(T) * sigma_m


def wall_rate(T, N, factor=1.0):
    return factor * mobility_std * loschmidt / N * T * inv_Lambda2


def wall_cost(T, nu):
    """Energy removed per lost pair: electron, sheath and plasma drop."""
    bohm = np.sqrt(qe * T / ion_mass)
    edge_ratio = nu * volume / (area * bohm)
    return T * (2 + 0.5 * np.log(1 / (2 * np.pi * mass_ratio))
                - np.log(edge_ratio))


def solve_te(N, factor=1.0):
    return brentq(lambda T: np.log(N * k_iz(T) / wall_rate(T, N, factor)),
                  0.5, 15.0, xtol=1e-12)


def loss_per_electron(T, N, vib=1.0, factor=1.0):
    nu = wall_rate(T, N, factor)
    coll = (U_iz * k_iz(T) + U_ex * k_ex(T) + elastic_loss(T)
            + vib * E_vib * k_vib(T))
    return N * coll + nu * wall_cost(T, nu)


def density(T, N, P, vib=1.0, factor=1.0):
    return P / (qe * volume * loss_per_electron(T, N, vib, factor))


def density_ratio(T, N, factor=1.0):
    return density(T, N, 1.0, 0.0, factor) / density(T, N, 1.0, 1.0, factor)


N0 = gas_density(pressure_mtorr, gas_temp)
Te = solve_te(N0)
nu0 = wall_rate(Te, N0)
n_with, n_without = density(Te, N0, power), density(Te, N0, power, 0.0)
ratio = n_without / n_with

# ------------------------------------------- rates against quadrature


def rate_quadrature(sigma, T, low, high):
    def integrand(E):
        pdf = 2 / np.sqrt(np.pi) * np.sqrt(E) * T**-1.5 * np.exp(-E / T)
        return 1e20 * sigma(E) * np.sqrt(2 * qe * E / me) * pdf
    return 1e-20 * quad(integrand, low, high, epsabs=0, epsrel=1e-9)[0]


for T in (Te, 3.0):
    checks = (
        (k_iz(T), lambda E: slope_iz * (E - U_iz), U_iz, U_iz + 40 * T),
        (k_ex(T), lambda E: sigma_ex, U_ex, U_ex + 40 * T),
        (k_vib(T), lambda E: sigma_vib, vib_low, vib_high),
        (elastic_loss(T), lambda E: 2 * mass_ratio * E * sigma_m,
         0.0, 45 * T))
    for formula, sigma, low, high in checks:
        assert abs(rate_quadrature(sigma, T, low, high) / formula - 1) < 1e-6

# --------------------- diffusion length against finite differences
cells = 300
h = radius / cells
r_mid = (np.arange(cells) + 0.5) * h
r_face = np.arange(1, cells) * h
lap = np.zeros((cells, cells))
i = np.arange(cells - 1)
lap[i, i] += r_face
lap[i + 1, i + 1] += r_face
lap[i, i + 1] -= r_face
lap[i + 1, i] -= r_face
lap[-1, -1] += 2 * radius              # zero density at the wall face
scale = 1 / np.sqrt(r_mid)
radial = np.linalg.eigvalsh(lap * np.outer(scale, scale))[0] / h**2
h_z = length / cells
axial_matrix = (2 * np.eye(cells - 1) - np.eye(cells - 1, k=1)
                - np.eye(cells - 1, k=-1)) / h_z**2
axial = np.linalg.eigvalsh(axial_matrix)[0]
assert abs((radial + axial) / inv_Lambda2 - 1) < 1e-3

# ------------------------------------------- stiffness of Te
stiffness = U_iz / Te + 2 * Te / (U_iz + 2 * Te) - 0.5
dlog = 1e-3
measured = (np.log(solve_te(N0, np.exp(dlog)))
            - np.log(solve_te(N0, np.exp(-dlog)))) / (2 * dlog)
assert abs(measured * stiffness - 1) < 1e-4

# --------------- time integration from one common starting state


def evolve(P, vib):
    def rhs(t, y):
        n, T = np.exp(y)
        nu_iz, nu_w = N0 * k_iz(T), wall_rate(T, N0)
        gain = P / (qe * volume * n)
        dT = (2 / 3 * (gain - loss_per_electron(T, N0, vib))
              - T * (nu_iz - nu_w))
        return [nu_iz - nu_w, dT / T]
    sol = solve_ivp(rhs, (0, 0.05), np.log([2e14, 3.0]), method="LSODA",
                    rtol=1e-8, atol=1e-10)
    assert sol.success
    return np.exp(sol.y[:, -1])


n_ode_with, T_ode_with = evolve(power, 1.0)
n_ode_without, T_ode_without = evolve(power, 0.0)
n_ode_double, T_ode_double = evolve(2 * power, 1.0)
for T in (T_ode_with, T_ode_without, T_ode_double):
    assert abs(T / Te - 1) < 1e-4
assert abs(n_ode_with / n_with - 1) < 1e-3
assert abs(n_ode_without / n_without - 1) < 1e-3
assert abs(n_ode_double / n_ode_with - 2) < 2e-3
assert ratio > 3

# ------------------------- energy returned by excited molecules


def net_factor(Tv, T):
    return 1 - np.exp(-E_vib * (1 / Tv - 1 / T))


Tv_test = 0.35
k_super = rate_quadrature(lambda E: (E + E_vib) / E * sigma_vib, Te,
                          vib_low - E_vib, vib_high - E_vib)
levels = np.exp(-quantum * np.arange(200) / Tv_test)
levels /= levels.sum()
ladder = levels[:-2].sum() - levels[2:].sum() * k_super / k_vib(Te)
assert abs(ladder / net_factor(Tv_test, Te) - 1) < 1e-6


def vibrational_state(P, quench):
    """Steady Tv from electron pumping against quenching at the wall."""
    diff = diff_std * gas_density(760e3, 300.0) / N0
    thermal = np.sqrt(8 * kB * gas_temp / (np.pi * ion_mass))
    tau = (1 / (inv_Lambda2 * diff)
           + 2 * volume * (2 - quench) / (area * quench * thermal))

    def stored(Tv):
        return quantum / np.expm1(quantum / Tv)
    T_gas = kB * gas_temp / qe

    def balance(Tv):
        g = net_factor(Tv, Te)
        pump = density(Te, N0, P, g) * k_vib(Te) * E_vib * g
        return pump - (stored(Tv) - stored(T_gas)) / tau
    Tv = brentq(balance, T_gas, Te)
    g = net_factor(Tv, Te)
    return tau, Tv * qe / kB, g, n_without * P / power / density(Te, N0, P, g)


# ------------- two-term Boltzmann equation, cross sections in 1e-20 m2
speed_unit = np.sqrt(2 * qe / me)
sm = sigma_m * 1e20


def distribution(field, step, channels):
    """field: E/N in 1e-20 V m2; channels: list of (loss, sigma(E))."""
    size = int(round(45 / step))
    E = (np.arange(size) + 0.5) * step
    face = np.arange(1, size) * step
    heat = field**2 * face / (3 * sm * step)
    drag = mass_ratio * face**2 * sm
    A = np.zeros((size, size))
    j = np.arange(size - 1)
    A[j, j] += drag - heat
    A[j, j + 1] += drag + heat
    A[j + 1, j] -= drag - heat
    A[j + 1, j + 1] -= drag + heat
    for loss, sigma in channels:
        shift = int(round(loss / step))
        src = np.arange(shift, size)
        rate = step * E[src] * sigma(E[src])
        A[src, src] -= rate
        A[src - shift, src] += rate
    edges = np.arange(size + 1) * step
    A[0] = 2 / 3 * np.diff(edges**1.5)   # normalization replaces one row
    b = np.zeros(size)
    b[0] = 1
    f = np.linalg.solve(A, b)
    return E, f, 2 / 5 * np.diff(edges**2.5) @ f


def sig_iz(E):
    return 1e20 * slope_iz * np.maximum(E - U_iz, 0)


def sig_ex(E):
    return 1e20 * sigma_ex * (E > U_ex)


def sig_vib(E):
    return 1e20 * sigma_vib * ((E > vib_low) & (E < vib_high))


druy_field = 0.4
druy_width = druy_field / (sm * np.sqrt(3 * mass_ratio))
druy_mean = distribution(druy_field, 0.05, [])[2]
assert abs(druy_mean / (druy_width * gamma(1.25) / gamma(0.75)) - 1) < 0.01


def kinetic(vib, step):
    channels = [(U_iz, sig_iz), (U_ex, sig_ex)]
    if vib:
        channels.append((E_vib, sig_vib))

    def rates(field):
        E, f, mean = distribution(field, step, channels)
        ks = [1e-20 * speed_unit * step * np.sum(E * s(E) * f)
              for _, s in channels]
        char_energy = np.sum(E * f) / np.sum(f)
        return E, f, mean, ks, wall_rate(char_energy, N0)

    def mismatch(field):
        _, _, _, ks, nu = rates(field)
        return np.log(max(N0 * ks[0], 1e-20) / nu)
    field = brentq(mismatch, 1.0, 40.0, xtol=1e-6)
    E, f, mean, ks, nu = rates(field)
    collisional = sum(k * c[0] for k, c in zip(ks, channels))
    collisional += (1e-20 * speed_unit * 2 * mass_ratio * sm
                    * step * np.sum(E**2 * f))
    joule = 1e-20 * speed_unit * field**2 / (3 * sm) * step * np.sum(f)
    assert abs(joule / collisional - 1) < 5e-3
    T_eff = 2 * mean / 3
    total = N0 * collisional + nu * wall_cost(T_eff, nu)
    return field * 10, T_eff, power / (qe * volume * total)


kin_with, kin_without = kinetic(True, 0.05), kinetic(False, 0.05)
kin_ratio = kin_without[2] / kin_with[2]
coarse_ratio = kinetic(False, 0.1)[2] / kinetic(True, 0.1)[2]
assert abs(coarse_ratio / kin_ratio - 1) < 0.05
assert kin_ratio > 1

# ----------------------------------------------- other neglected effects
heating = power / (volume * inv_Lambda2 * heat_cond)
N_hot = gas_density(pressure_mtorr, gas_temp + heating)
Te_hot = solve_te(N_hot)
Te_double = solve_te(N0, 2.0)
debye = np.sqrt(const.epsilon_0 * Te / (n_with * qe))
coulomb_log = np.log(12 * np.pi * n_with * debye**3)
v_th = np.sqrt(3 * qe * Te / me)
nu_ee = (n_with * qe**4 * coulomb_log
         / (4 * np.pi * const.epsilon_0**2 * me**2 * v_th**3))

# ---------------------------------------------------------------- output
print(f"Input: pressure {pressure_mtorr:.0f} mTorr, gas {gas_temp:.0f} K, "
      f"power {power:.0f} W")
print(f"Input: radius {radius*100:.0f} cm, length {length*100:.0f} cm")
print(f"Input: ionization threshold {U_iz} eV, slope {slope_iz:.1e} m2/eV")
print(f"Input: electronic threshold {U_ex} eV, sigma {sigma_ex:.1e} m2")
print(f"Input: vibrational band {vib_low}-{vib_high} eV, "
      f"sigma {sigma_vib:.1e} m2, loss {E_vib:.2f} eV")
print(f"Input: momentum-transfer sigma {sigma_m:.1e} m2")
print(f"Input: ion mobility {mobility_std*1e4:.1f} cm2/Vs "
      f"at density {loschmidt:.3e} m-3")
print(f"Input: molecular diffusion {diff_std*1e4:.1f} cm2/s at 1 atm, 300 K; "
      f"heat conductivity {heat_cond} W/(m K)")
print(f"Gas density: {N0:.3e} m-3; volume: {volume*1e3:.2f} litre")
print(f"Diffusion length: {100/np.sqrt(inv_Lambda2):.2f} cm")
print(f"Electron temperature: {Te:.3f} eV")
print(f"Wall loss rate: {nu0:.0f} s-1; electron life: {1e3/nu0:.3f} ms")
print(f"K_iz: {k_iz(Te):.3e}, K_ex: {k_ex(Te):.3e}, "
      f"K_vib: {k_vib(Te):.3e} m3/s")
print(f"Vibrational collisions per electron life: {k_vib(Te)/k_iz(Te):.0f}")
print(f"Electronic excitations per electron life: {k_ex(Te)/k_iz(Te):.0f}")
print(f"Cost per pair, vibrational: {E_vib*k_vib(Te)/k_iz(Te):.0f} eV")
print(f"Cost per pair, electronic: {U_ex*k_ex(Te)/k_iz(Te):.0f} eV")
print(f"Cost per pair, elastic: {elastic_loss(Te)/k_iz(Te):.1f} eV")
print(f"Cost per pair, ionization: {U_iz:.1f} eV; "
      f"wall: {wall_cost(Te, nu0):.1f} eV")
print(f"Cost per pair, total with vibration: "
      f"{loss_per_electron(Te, N0)/nu0:.0f} eV")
print(f"Cost per pair, total without vibration: "
      f"{loss_per_electron(Te, N0, 0.0)/nu0:.0f} eV")
print(f"Density with vibration: {n_with:.3e} m-3")
print(f"Density without vibration: {n_without:.3e} m-3")
print(f"Density ratio without/with: {ratio:.2f}")
print(f"Time integration with vibration: Te {T_ode_with:.3f} eV, "
      f"n {n_ode_with:.3e} m-3")
print(f"Time integration without vibration: Te {T_ode_without:.3f} eV, "
      f"n {n_ode_without:.3e} m-3")
print(f"Time integration, doubled power with vibration: "
      f"Te {T_ode_double:.3f} eV, n {n_ode_double:.3e} m-3")
print(f"Stiffness S: {stiffness:.2f}")
print(f"Doubled wall loss: Te {Te_double:.3f} eV, "
      f"ratio {density_ratio(Te_double, N0, 2.0):.2f}")
for p in (50.0, 100.0, 200.0):
    N_p = gas_density(p, gas_temp)
    T_p = solve_te(N_p)
    print(f"Pressure {p:.0f} mTorr: Te {T_p:.3f} eV, "
          f"K_vib/K_iz {k_vib(T_p)/k_iz(T_p):.0f}, "
          f"density ratio {density_ratio(T_p, N_p):.2f}")
for P, quench in ((20.0, 0.01), (20.0, 0.001), (500.0, 0.01)):
    tau, Tv, g, r = vibrational_state(P, quench)
    print(f"Saturation, {P:.0f} W, wall quenching {quench}: "
          f"life {tau*1e3:.0f} ms, Tv {Tv:.0f} K, g {g:.3f}, ratio {r:.2f}")
print(f"Gas heating, volume average for all power deposited in the density profile's shape: {heating:.0f} K; then "
      f"Te {Te_hot:.3f} eV, ratio {density_ratio(Te_hot, N_hot):.2f}")
print(f"Electron-electron collision rate: {nu_ee:.1e} s-1; "
      f"vibrational: {N0*k_vib(Te):.1e} s-1")
print(f"Debye length: {debye*1e3:.2f} mm")
for name, result in (("with", kin_with), ("without", kin_without)):
    print(f"Boltzmann {name} vibration: E/N {result[0]:.1f} Td, "
          f"2/3 mean energy {result[1]:.3f} eV, n {result[2]:.3e} m-3")
print(f"Boltzmann density ratio: {kin_ratio:.2f} "
      f"(coarser grid {coarse_ratio:.2f})")
print("ALL CHECKS PASSED")
```

It prints:

```
Input: pressure 100 mTorr, gas 300 K, power 20 W
Input: radius 15 cm, length 15 cm
Input: ionization threshold 15.6 eV, slope 6.0e-22 m2/eV
Input: electronic threshold 8.0 eV, sigma 5.0e-21 m2
Input: vibrational band 1.7-3.3 eV, sigma 5.0e-20 m2, loss 0.60 eV
Input: momentum-transfer sigma 1.0e-19 m2
Input: ion mobility 2.0 cm2/Vs at density 2.687e+25 m-3
Input: molecular diffusion 0.2 cm2/s at 1 atm, 300 K; heat conductivity 0.026 W/(m K)
Gas density: 3.219e+21 m-3; volume: 10.60 litre
Diffusion length: 3.79 cm
Electron temperature: 1.606 eV
Wall loss rate: 1865 s-1; electron life: 0.536 ms
K_iz: 5.795e-19, K_ex: 1.742e-16, K_vib: 1.369e-14 m3/s
Vibrational collisions per electron life: 23625
Electronic excitations per electron life: 301
Cost per pair, vibrational: 14175 eV
Cost per pair, electronic: 2405 eV
Cost per pair, elastic: 18.4 eV
Cost per pair, ionization: 15.6 eV; wall: 16.1 eV
Cost per pair, total with vibration: 16630 eV
Cost per pair, total without vibration: 2455 eV
Density with vibration: 3.795e+14 m-3
Density without vibration: 2.571e+15 m-3
Density ratio without/with: 6.77
Time integration with vibration: Te 1.606 eV, n 3.795e+14 m-3
Time integration without vibration: Te 1.606 eV, n 2.571e+15 m-3
Time integration, doubled power with vibration: Te 1.606 eV, n 7.590e+14 m-3
Stiffness S: 9.38
Doubled wall loss: Te 1.734 eV, ratio 5.07
Pressure 50 mTorr: Te 1.885 eV, K_vib/K_iz 4967, density ratio 3.82
Pressure 100 mTorr: Te 1.606 eV, K_vib/K_iz 23625, density ratio 6.77
Pressure 200 mTorr: Te 1.400 eV, K_vib/K_iz 106484, density ratio 12.31
Saturation, 20 W, wall quenching 0.01: life 41 ms, Tv 2839 K, g 0.875, ratio 6.05
Saturation, 20 W, wall quenching 0.001: life 324 ms, Tv 10059 K, g 0.273, ratio 2.58
Saturation, 500 W, wall quenching 0.01: life 41 ms, Tv 15265 K, g 0.079, ratio 1.46
Gas heating, volume average for all power deposited in the density profile's shape: 104 K; then Te 1.715 eV, ratio 5.27
Electron-electron collision rate: 5.6e+03 s-1; vibrational: 4.4e+07 s-1
Debye length: 0.48 mm
Boltzmann with vibration: E/N 65.3 Td, 2/3 mean energy 1.429 eV, n 4.654e+14 m-3
Boltzmann without vibration: E/N 61.8 Td, 2/3 mean energy 2.605 eV, n 7.401e+14 m-3
Boltzmann density ratio: 1.59 (coarser grid 1.59)
ALL CHECKS PASSED
```
